# Dynamic localization of a cosine-band electron under an oscillating force

**Question.** An electron moves on an infinite chain of sites $n$, spaced by $a$. Its band is $E(k)=E_0-2J\cos ka$ with $J>0$, so the static bandwidth is $W=4J$. A spatially uniform force $eF\cos\omega t$ acts along the chain, with $e>0$ and $F>0$. Other bands, collisions and interactions between electrons are neglected. Write $T=2\pi/\omega$ and $K=eFa/(\hbar\omega)$.

## Part (a)

*Write the equation of motion for the site amplitudes $c_n(t)$ and solve it for an electron that starts as a Bloch wave of wavenumber $k$.*

**Answer.** The force is minus the gradient of the potential energy $-eFx\cos\omega t$, and site $n$ lies at $x=na$. Hopping with amplitude $-J$ to each neighbour reproduces the given band. Hence

$$i\hbar\dot c_n=(E_0-eFa\,n\cos\omega t)\,c_n-J(c_{n+1}+c_{n-1}).$$

A uniform force should change the wavenumber of a Bloch wave and leave its modulus the same on all sites. This suggests the trial form $c_n=e^{in\theta(t)-i\varphi(t)}$, with $\theta(0)=ka$ and $\varphi(0)=0$. Its time derivative gives

$$i\hbar\dot c_n=(-\hbar n\dot\theta+\hbar\dot\varphi)\,c_n .$$

Since $c_{n\pm1}=e^{\pm i\theta}c_n$, the right-hand side of the equation of motion is

$$(E_0-eFa\,n\cos\omega t-2J\cos\theta)\,c_n .$$

The two sides agree on every site if the terms proportional to $n$ match and the remaining terms match:

$$\hbar\dot\theta=eFa\cos\omega t,\qquad \hbar\dot\varphi=E_0-2J\cos\theta .$$

Integrating the first equation from $t=0$ gives

$$\theta(t)=ka+K\sin\omega t,\qquad \varphi(t)=\frac1\hbar\int_0^t\left[E_0-2J\cos(ka+K\sin\omega t')\right]dt'.$$

The wavenumber $\theta/a$ swings about $k$ with amplitude $K/a$, and the phase accumulates the band energy at the instantaneous wavenumber. No approximation in $J/(\hbar\omega)$ has been made.

## Part (b)

*Find the quasienergies and the factor by which the drive changes the bandwidth.*

**Answer.** A Floquet state satisfies $c_n(t+T)=e^{-i\varepsilon T/\hbar}c_n(t)$, and $\varepsilon$ is its quasienergy. In part (a), $\theta(t+T)=\theta(t)$. The integrand of $\varphi$ also has period $T$, so $\varphi(t+T)=\varphi(t)+\varphi(T)$. The solutions are therefore Floquet states, with $\varepsilon=\hbar\varphi(T)/T$. At $t=0$ they are the complete set of Bloch waves, so none are missing. With $s=\omega t$ and $\langle\cdot\rangle$ the average over $0\le s<2\pi$,

$$\varepsilon(k)=E_0-2J\langle\cos(ka+K\sin s)\rangle .$$

The addition theorem gives

$$\langle\cos(ka+K\sin s)\rangle=\cos ka\,\langle\cos(K\sin s)\rangle-\sin ka\,\langle\sin(K\sin s)\rangle .$$

The last average vanishes because its integrand is odd under $s\to-s$. For the other, expand the cosine:

$$\langle\cos(K\sin s)\rangle=\sum_{m=0}^{\infty}\frac{(-1)^mK^{2m}}{(2m)!}\langle\sin^{2m}s\rangle .$$

Write $\sin^{2m}s=(e^{is}-e^{-is})^{2m}/(2i)^{2m}$. Only the constant term of the binomial expansion survives the average. It is $(-1)^m(2m)!/(m!)^2$, while $(2i)^{2m}=(-1)^m4^m$. Thus $\langle\sin^{2m}s\rangle=(2m)!/[4^m(m!)^2]$, and

$$\langle\cos(K\sin s)\rangle=\sum_{m=0}^{\infty}\frac{(-1)^m}{(m!)^2}\left(\frac K2\right)^{2m}=J_0(K),$$

the Bessel function of order zero. The result is

$$\boxed{\varepsilon(k)=E_0-2J\,J_0(K)\cos ka\pmod{\hbar\omega},\qquad W_{\rm dr}=4J\,|J_0(K)|.}$$

The modulus is needed because a width is positive and $J_0$ can be negative. For weak drive, $J_0(K)\simeq1-K^2/4$: the swing averages over neighbouring wavenumbers and slightly flattens the band.

The term "modulo $\hbar\omega$" arises because $\varepsilon$ is defined through a phase factor. If $W_{\rm dr}>\hbar\omega$, levels reduced to one interval of length $\hbar\omega$ fold over one another. Then $W_{\rm dr}$ is the width of the unfolded, cycle-averaged band.

If the force is $eF\cos(\omega t+\phi_0)$, then $\theta=ka+K[\sin(\omega t+\phi_0)-\sin\phi_0]$. The same average gives $J_0(K)\cos(ka-K\sin\phi_0)$. The band is shifted in $k$, and its width is unchanged.

## Part (c)

*Find the smallest drive strength at which the band collapses. Show that no smaller one exists.*

**Answer.** The first positive zero of $J_0$ is required. Differentiate the series term by term and set $m=p+1$:

$$J_0'(K)=-\sum_{p=0}^{\infty}\frac{(-1)^p}{p!\,(p+1)!}\left(\frac K2\right)^{2p+1}.$$

The sum without its leading minus sign alternates, beginning with a positive term. The ratio of the magnitudes of successive terms is $(K^2/4)/[(p+1)(p+2)]$. This is below one for every $p$ if $K^2/4<2$. Grouping the terms in pairs then shows that the sum is positive, so $J_0$ falls steadily for $0<K<2\sqrt2$. It starts from $J_0(0)=1$ and can cross zero at most once in this interval.

Summing the series for $J_0$ gives $J_0(2.40)=0.002508$ and $J_0(2.41)=-0.002683$. The crossing lies between them. Linear interpolation gives

$$K_1\simeq2.40+0.01\,\frac{0.002508}{0.002508+0.002683}=2.4048 .$$

The first collapse therefore occurs at

$$\boxed{eFa=2.4048\,\hbar\omega,\qquad F_1=2.4048\,\frac{\hbar\omega}{ea}.}$$

The hopping $J$ drops out because it multiplies the whole dispersion. At $K_1$ the wavenumber swing gives positive and negative values of $\cos\theta$ that cancel over a cycle, whatever the starting $k$. The cycle-averaged velocity, $\hbar^{-1}d\varepsilon/dk=(2Ja/\hbar)J_0(K)\sin ka$, then vanishes for every $k$.

A stronger drive does not by itself localize the electron. At $K=3.5$ the width has recovered to $0.380\,W$. Just beyond $K_1$, $J_0$ is negative and the band is inverted, with its minimum at $ka=\pi$.

## Part (d)

*The electron starts on site $0$. Find $\langle n^2\rangle$ at later times, and say in what sense it is localized at $K_1$.*

**Answer.** Set $\kappa=ka$. The starting amplitude $\delta_{n0}$ is an equal superposition of Bloch waves, so

$$c_n(t)=e^{inK\sin\omega t}\int_{-\pi}^{\pi}\frac{d\kappa}{2\pi}\,e^{in\kappa}e^{-i\varphi_\kappa(t)} .$$

To obtain $nc_n$, use $ne^{in\kappa}=-i\,\partial_\kappa e^{in\kappa}$ and integrate by parts. The boundary terms cancel by periodicity, and the integrand becomes $e^{in\kappa}(\partial_\kappa\varphi_\kappa)e^{-i\varphi_\kappa}$. Parseval's theorem then gives

$$\langle n^2\rangle=\int_{-\pi}^{\pi}\frac{d\kappa}{2\pi}(\partial_\kappa\varphi_\kappa)^2 .$$

From part (a),

$$\partial_\kappa\varphi_\kappa=\frac{2J}{\hbar}\,{\rm Im}\left[e^{i\kappa}S(t)\right],\qquad S(t)=\int_0^t e^{iK\sin\omega t'}dt' .$$

The average of $({\rm Im}[e^{i\kappa}S])^2$ over $\kappa$ is $|S|^2/2$. Therefore

$$\boxed{\langle n^2\rangle=2\left(\frac{J}{\hbar}\right)^2|S(t)|^2.}$$

After $N$ whole periods the averages of part (b) give $S(NT)=NT\,J_0(K)$. The root-mean-square (rms) spread is then $\sqrt2\,(J/\hbar)\,NT\,|J_0(K)|$, which grows linearly with time away from a zero. For $J=0.2\,\hbar\omega$, $K=1.2$ and $N=5$ it is $5.96$ sites.

At $K_1$, $\varphi_\kappa(NT)=E_0NT/\hbar$ for every $\kappa$. All Bloch components acquire the same phase, so the initial state returns after each period. Between returns the electron moves. If $t=NT+\tau$ with $0\le\tau<T$, then $S(t)=S(\tau)$ and $|S(t)|\le T$, so the spread stays bounded. This is dynamic localization: periodic return with bounded motion.

## Part (e)

*A GaAs/AlGaAs superlattice has $8$ nm wells and $4$ nm barriers. It is driven at $2.5$ THz with the field along the growth axis. Its lowest miniband has $W=7.94$ meV and $J=1.98$ meV. Find the localization field inside the material and discuss the motion within a cycle.*

**Answer.** The miniband data come from a one-electron effective-mass Hamiltonian diagonalized in 15 plane waves. A larger basis raises $W$ by about $0.003$ meV and $4J$ by about $0.005$ meV. Its rough typical inputs are a uniform mass of $0.067$ electron masses and a barrier height of $250$ meV. Here $J$ is minus the average of $E(k)\cos ka$ over all $k$ in the computed band, since the coefficient of $\cos ka$ is $-2J$. The small difference between $4J=7.92$ meV and $W$ shows that the miniband is not a pure cosine.

The period is $a=12$ nm, and $\hbar\omega=hf=10.34$ meV. Thus

$$eF_1a=2.4048\times10.34\ {\rm meV}=24.9\ {\rm meV},$$

$$F_1=\frac{24.9\ {\rm mV}}{12\ {\rm nm}}=2.07\ {\rm mV/nm}=20.7\ {\rm kV/cm}.$$

Numerical integration of the equation in part (a), starting from one site, gives a largest rms spread of $7.7$ nm within the cycle. This is $a\sqrt{\langle n^2\rangle}$ and excludes the extent of the wavefunction inside a well. The electron therefore spreads by a fraction of a superlattice period and returns every $0.40$ ps.

## Part (f)

*How complete is the collapse once the neglected effects are considered?*

**Answer.** For a general even band, $E=t_0+2\sum_{m\ge1}t_m\cos mka$, the average of part (b) replaces $t_m$ by $t_mJ_0(mK)$. At $K_1$ the first harmonic vanishes, but the others generally do not. The computed miniband has $t_2=0.077$ meV, and its harmonics from the second to the sixth leave a width of $0.076$ meV.

Coupling to higher minibands can be included by replacing $ka$ with $ka+K\sin\omega t$ in the plane-wave Hamiltonian. The one-period evolution is then built from short time steps and diagonalized. Following the states with the largest lowest-miniband weight gives a residual width of $0.10$ meV, or $1.3\%$ of $W$. For these parameters the single-band result is a good approximation, but the collapse at $K_1$ is incomplete.

Among the neglected effects estimated here, collisions give the largest energy width at $K_1$. A rough scattering time $\tau_s=0.5$ ps gives a broadening $\hbar/\tau_s=1.3$ meV, about $17\%$ of $W$ and far above the residual width. If collisions are random at rate $1/\tau_s$, the chance of completing a period without one is $e^{-0.40/0.50}=0.45$, so repeated return is not expected for most electrons. Field accuracy matters too: an excess of $5\%$ restores a width of $0.48$ meV in the cosine-band model, and about $0.54$ meV when the higher minibands are included. A heavier barrier mass, roughly $0.092$ electron masses, reduces the static width to $5.1$ meV in a Kronig–Penney calculation. It leaves $F_1$ unchanged within the cosine-band model, at fixed $a$ and $\omega$. With a rough refractive index $n_r=3.6$, the intensity $\tfrac12n_r\epsilon_0cF_1^2$ inside the material is $2.1$ MW/cm². Heating at this intensity is not included in the model.
